# Strained bulk band edges and the absolute deformation potential

**Q.** I need the coupling of conduction electrons to long acoustic waves. I compute a bulk crystal, stretch it slightly, compute it again with the same settings, and subtract the band-edge energies. Dividing by the strain gives the deformation potential. What could be missing?

**A.** A common zero of energy. Let $V$ be the potential energy of an electron and $\rho$ the electron number density minus the ionic charge density in units of $e$. For a crystal varying along $x$, Poisson's equation is

$$V''=-\frac{e^2}{\epsilon_0}\rho ,\qquad\text{so}\qquad G^2V_G=\frac{e^2}{\epsilon_0}\rho_G .$$

At $G=0$ a neutral crystal gives $0\cdot V_0=0$. The cell average $V_0$ is left free, and a periodic calculation must assign it.

**Q.** I assign zero both times. Surely the same choice cancels in the subtraction.

**A.** It would cancel if the true averages in the two crystals were equal, and nothing in the two calculations says so. Let $s=du/dx$ be the strain, positive for expansion. Adding a constant $C(s)$ to the potential changes neither bulk density, but it adds $dC/ds$ to your slope. A difference between two bands is unaffected.

**Q.** A real crystal is finite and neutral. Its density should fix the average relative to vacuum.

**A.** The whole finite density does; the bulk part does not. Build a slab from cells of length $a$ and centre $c$, each neutral and without dipole, with the density frozen. Vacuum is at $V=0$. Neutrality makes $V'$ vanish at both ends of a cell. Across one cell, integration by parts gives

$$\Delta V=\int V'dx=\big[(x-c)V'\big]-\int(x-c)V''dx=\frac{e^2}{\epsilon_0}\int(x-c)\rho\,dx=0 .$$

Thus $V=0$ at every cut plane. Two further integrations by parts, whose boundary terms vanish for the same reasons, give

$$\bar V=\frac1a\int V\,dx=\frac1{2a}\int(x-c)^2V''dx=-\frac{e^2}{2\epsilon_0a}\int(x-c)^2\rho\,dx .$$

The second moment depends on where the cell is cut. Equivalently, $\bar V=-V^{(0)}(x_{\rm cut})$, where $V^{(0)}$ is the periodic potential with zero average.

Here is a model to put numbers on this. Ion planes are 0.5 nm apart, with one ion of charge $2e$ per 0.125 nm² and a Gaussian width of 0.1 nm. The density varies along $x$ alone, in-plane motion is frozen, and two electrons per cell fill the lowest band. They are treated in the Hartree approximation. The gap, at the zone boundary, is 1.18 eV.

Cutting through the ion planes gives an interior average of 1.21 eV; cutting midway between them gives −1.15 eV. The bulk density is the same. The first cut slices ions and is a mathematical termination, but it shows the ambiguity.

**Q.** Then what does my bulk slope contain?

**A.** Use coordinates $X$ that follow the material, $x=(1+s)X$. The kinetic energy becomes $p^2/[2m(1+s)^2]\simeq p^2/2m-s\,p^2/m$. Define the potential change at a fixed material point by

$$W(X)=\frac{d}{ds}V_s\big((1+s)X\big)\Big|_{s=0}.$$

The band edge keeps its wavevector $k_0$ in these coordinates, so first-order perturbation theory gives

$$a_n=\frac{dE_n}{ds}=\Big\langle-\frac{p^2}{m}+W\Big\rangle_{n,k_0}.$$

Setting each cell average to zero makes the average of $W$ zero. That is a convention inside $a_n$. With it, the model gives $a_v=-3.973$ eV and $a_c=-2.320$ eV for the valence and conduction edges, per unit strain along $x$ at fixed in-plane area.

**Q.** What does the electron in a sound wave see instead?

**A.** It sees differently strained regions of one connected crystal. Take

$$u(x)=u_0\sin qx,\qquad s(x)=u'(x)=s_0\cos qx,\qquad s_0=qu_0 ,$$

and let $\delta V(x)$ be the first-order change of the self-consistent potential at a fixed laboratory point. I assume an insulating crystal with inversion symmetry, a nondegenerate band and an edge of zero group velocity.

The unperturbed states at $k_0+q/2$ and $k_0-q/2$, written $|+\rangle$ and $|-\rangle$, have equal energy here: $k_0$ is the zone boundary, and time reversal gives $E(k_0+\kappa)=E(k_0-\kappa)$. Choose their phases so that their cell-periodic parts coincide as $q\to0$; this fixes the sign of the matrix element. The wave couples them through $M=\langle+|\delta V|-\rangle$. To first order $\delta V$ has wavevectors $\pm q+G$, so it has no diagonal elements in this pair, and the pair splits by $2|M|$. A uniform edge shift of $\Xi_n$ per unit strain would be a potential $\Xi_ns_0\cos qx$, whose matrix element is $\Xi_ns_0/2$ as $q\to0$. Hence

$$\Xi_n=\lim_{q\to0}\frac{2M}{s_0}.$$

**Q.** That defines it. How is it related to $a_n$?

**A.** The potential moves with the ions, so I separate that motion. Let $T=u\partial+u'/2$ and $H_0=-(\hbar^2/2m)\partial^2+V$. The pieces of the commutator are

$$[\partial^2,u\partial]=2u'\partial^2+u''\partial,\qquad [\partial^2,u'/2]=u''\partial+\tfrac12u''' .$$

Since $\partial u'\partial=u'\partial^2+u''\partial$, their sum is $2\partial u'\partial+u'''/2$. Also $[V,T]=-uV'$. Therefore

$$[H_0,T]=-\frac{\hbar^2}{m}\partial u'\partial-\frac{\hbar^2}{4m}u'''-uV' .$$

Between the two states the left side is $(E_+-E_-)\langle+|T|-\rangle=0$. With $p=-i\hbar\partial$, so that $\hbar^2\partial u'\partial=-pu'p$,

$$-\langle uV'\rangle=-\frac1m\langle pu'p\rangle+\frac{\hbar^2}{4m}\langle u'''\rangle .$$

Now write $\delta V=(\delta V+uV')-uV'$:

$$M=\Big\langle-\frac{pu'p}{m}+(\delta V+uV')\Big\rangle+\frac{\hbar^2}{4m}\langle u'''\rangle .$$

The last term is of order $q^2s_0$ and vanishes relative to $s_0$. The bracket $\delta V+uV'$ is the potential change following the material. Where the strain varies slowly it must be the change found in uniformly strained bulk, plus a shift of the local average that bulk cannot supply:

$$\delta V+uV'=s(x)\,[W(x)+D]+\text{gradient terms}.$$

By inversion symmetry the first gradient term is $s'(x)$ times an odd periodic function. The edge state has definite parity, so its density is even and this term vanishes at leading order, leaving a correction of relative order $q^2$. Of $\cos qx=(e^{iqx}+e^{-iqx})/2$, the part $e^{iqx}$ takes $|-\rangle$ to $|+\rangle$. Thus

$$M\to\frac{s_0}{2}\Big\langle-\frac{p^2}{m}+W+D\Big\rangle,\qquad \boxed{\Xi_n=a_n+D}.$$

**Q.** Is $D$ a quantity one can calculate, or just a name for the missing constant?

**A.** Read it from the long-wave part of the potential. $V'$ and $W$ contain no $G=0$ component, so neither $uV'$ nor $sW$ contributes at wavevector $q$. What remains is

$$\delta V_q=D\,s_q,\qquad D=\lim_{q\to0}\frac{\delta V_q}{s_q}.$$

Poisson's equation shows why this can be finite. Expand the induced charge $\delta\rho_q$ in powers of $q$ at fixed displacement amplitude. There is no $q^0$ term because the crystal stays neutral. The $qu$ term is the dipole made by uniform translation of neutral cells, which is zero. The $q^2u$ term is the charge of a polarization proportional to strain, forbidden by inversion symmetry. The next term is of order $q^3u$. Division by $q^2$ leaves $qu$, which is proportional to strain.

**Q.** Must I use a wave? I would rather build a junction between two strained pieces.

**A.** A coherent interface works too. For small strain, $\delta V_q=D(q)s_q$, and inversion symmetry gives $D(q)=D+O(q^2)$. In real space the smoothed potential is $Ds(x)$ plus terms in $s''$ and higher derivatives, up to one constant common to the whole cell. Deep inside regions of uniform strain $+s$ and $-s$ those derivatives vanish, and the common constant cancels:

$$D=\frac{\bar V(+s)-\bar V(-s)}{2s}.$$

For a strain amplitude of $5\times10^{-4}$, the interface gives $D=2.837$ eV. Strain waves of length 12 and 24 nm give 2.824 and 2.833 eV. Removing the $q^2$ error from that pair gives 2.837 eV.

**Q.** So my conduction slope of −2.320 eV has to be corrected by something larger than itself?

**A.** Yes, in this model:

$$\Xi_c=-2.320+2.837=0.517\ {\rm eV},\qquad \Xi_v=-3.973+2.837=-1.136\ {\rm eV}.$$

The sign of the conduction value changes. The bulk slope says that the edge falls in a stretched region; relative to the rest of the same crystal, it rises.

These sums were tested against the wave itself. The matrix elements, extrapolated to long wavelength, are 0.517 and −1.136 eV, and the level splittings give magnitudes 0.517 and 1.136 eV. Neither uses the strained bulk cells. The gap slope is $0.517-(-1.136)=1.653$ eV, the same as from bulk alone.

**Q.** Could I avoid the lineup by measuring the band edge from a core level?

**A.** You would change the reference, and the new reference needs its own lineup. Let $\phi(s)$ be the potential averaged over an ion's Gaussian, measured from the cell average. Then

$$a_c^{\rm site}=a_c-\phi',\qquad D^{\rm site}=D+\phi' ,$$

and $\phi'$ cancels in the sum. The model gives $a_c^{\rm site}=-0.710$ eV and, from the ion sites on the two sides of the interface, $D^{\rm site}=1.227$ eV. Their sum is again 0.517 eV.

Another convention keeps the average of the difference between the smooth ion and a point charge. With ion charge number $Z$, width $\sigma$ and in-plane area $A$, its Fourier transform along $x$ is

$$\frac{e^2Z}{\epsilon_0A}\,\frac{1-e^{-g^2\sigma^2/2}}{g^2}\;\to\;\frac{e^2Z\sigma^2}{2\epsilon_0A}\quad(g\to0).$$

Dividing by the cell length gives $C=e^2Z\sigma^2/(2\epsilon_0Aa)=2.895$ eV. Because $C\propto1/(1+s)$, its slope is $-C$, and the bulk result becomes $-2.320-2.895=-5.215$ eV. The crystal has not changed.

**Q.** Can I at least estimate $D$ without a supercell?

**A.** Two limits give a feeling for it. If the crystal consisted of rigid neutral units, their second moment would be fixed and $\bar V\propto1/(1+s)$, so $D=-\bar V$, with $\bar V$ the average produced by those units.

The other limit is a metal in static equilibrium. Its Fermi level is the same everywhere. If $E_F$ is measured from the local average potential, $\bar V+E_F$ is constant and

$$D=-\frac{dE_F}{ds}.$$

For free electrons in three dimensions with kinetic energy alone, $E_F\propto n^{2/3}$ and $n\propto1/(1+s)$, so $D=\tfrac23E_F$. The lineup then cancels the bulk shift of the Fermi level.

The model semiconductor, with a dielectric constant of about 15 for a 12 nm wave, is neither of these. Its midgap slope goes from −3.15 eV in bulk to −0.31 eV after the lineup. Most of the shift cancels in this example, but nothing here guarantees that for another insulator, so $D$ has to be calculated.

**Q.** How much does the reference matter for mobility?

**A.** It enters squared. Consider an isotropic parabolic band in three dimensions, of mass $m^*$, with few carriers. For a longitudinal mode of frequency $\omega$ in volume $\Omega$ and mass density $\rho_m$, the squared matrix element is $\Xi^2q^2\hbar/(2\rho_m\Omega\omega)$ times $N$ for absorption or $N+1$ for emission. When $\hbar\omega\ll k_BT$, both factors are about $k_BT/\hbar\omega$. Their sum gives

$$\frac{\Xi^2q^2k_BT}{\rho_m\Omega\omega^2}=\frac{\Xi^2k_BT}{c_l\Omega},\qquad c_l=\rho_m\omega^2/q^2 .$$

This is independent of angle, so the scattering rate is also the momentum relaxation rate. Neglecting the phonon energy, the golden rule with the density of states per spin gives

$$\frac1{\tau(E)}=\frac{2\pi}{\hbar}\frac{\Xi^2k_BT}{c_l}\frac{(2m^*)^{3/2}\sqrt E}{4\pi^2\hbar^3}.$$

With $t=E/k_BT$ this is $\tau=\tau_1t^{-1/2}$, where

$$\tau_1=\frac{2\pi\hbar^4c_l}{\Xi^2(2m^*)^{3/2}(k_BT)^{3/2}} .$$

The transport average is

$$\langle\tau\rangle=\tau_1\frac{\int_0^\infty t\,e^{-t}dt}{\int_0^\infty t^{3/2}e^{-t}dt}=\frac{4\tau_1}{3\sqrt\pi},\qquad
\mu=\frac{e\langle\tau\rangle}{m^*}=\frac{2\sqrt{2\pi}\,e\hbar^4c_l}{3m^{*5/2}(k_BT)^{3/2}\Xi^2}.$$

Take rough values of the GaAs class: $m^*=0.07$ electron masses, $c_l=140$ GPa and 300 K. These are held fixed while the deformation potential changes. The absolute value gives $2.5\times10^7$ cm²/Vs; the zero-average bulk slope gives $1.2\times10^6$. The ratio is $(2.320/0.517)^2\approx20$. Keeping the ion-core average gives $2.4\times10^5$, about 100 times below the absolute result.

**Q.** Those mobilities look nothing like GaAs.

**A.** They should not be read as GaAs mobilities. The three-dimensional band was added to a lattice model with frozen in-plane motion, to show sensitivity. The model's gap and dielectric constant are of the right order, but 0.517 eV is far below the value for electrons in GaAs, which is of order 7 eV. At 7 eV the formula gives about $1.3\times10^5$ cm²/Vs. Real GaAs is also polar: a simple estimate of optical-phonon scattering gives about $10^4$ cm²/Vs, more than three orders of magnitude below the model's acoustic value. At 300 K that process would hide most of the reference error; the error matters where acoustic scattering carries weight.

GaAs also lacks inversion symmetry. Its $q^2u$ charge survives, giving a potential that grows as $1/q$ per unit strain. Take as thermal wavevector that of a phonon which reverses a carrier of energy $k_BT$, $2\sqrt{2m^*k_BT}/\hbar=0.44$ nm⁻¹. There the scale of this potential is 3.2 eV per unit strain before direction factors, about six times the model's $\Xi_c$. It must be treated separately from the finite lineup.

**Q.** Which of your other approximations could move the 0.517 eV?

**A.** Exchange and correlation. Treating the electron density as uniform puts the exchange part of $a_c$ alone at 1.5 eV. This is only an order of magnitude: the model's density varies strongly within a cell, and the two edge states sample it differently, so exchange would change the gap slope as well. The lineup would respond too, so the estimate is not the error of $\Xi_c$, but it shows that 0.517 eV belongs to the Hartree model. Finite wavelength matters much less: at the thermal wavevector $\Xi_c$ changes by about −0.002 eV.

For the mobility formula, the thermal phonon energy is 0.06 $k_BT$ and $k_BT$ is 0.02 of the gap. At $10^{16}$ carriers per cm³, the density is 0.02 of the band's effective density of states, and the free-carrier screening parameter $(q_D/q)^2$, with $q_D$ the inverse Debye length, is 0.003. These ratios are small for the chosen conditions, but a small ratio can still carry a visible correction. With the two-band dispersion $E(1+E/E_g)=\hbar^2k^2/2m^*$, the model's gap as $E_g$ and the scattering matrix element held fixed, the mobility falls by nearly a fifth. That is still far less than the factor of 20 from the reference.

**Q.** If I do this for a real crystal, is there one absolute number per band?

**A.** Not in general. In three dimensions the $q^3u$ charge depends on the directions of the wave and the displacement, so $D$ can depend on them and on the strain state. An interface must therefore represent the strain you want. Degenerate edges need a matrix of couplings, and away from an edge the coupling also depends on the carrier's wavevector.

Nor does "absolute" mean relative to vacuum. With the two frozen cuts above, the vacuum-referenced conduction slopes are −0.41 and −3.69 eV. Those differ through the surfaces, whereas a carrier scattered inside the crystal responds to the potential difference between its strained regions. The numerical output lists the values for each reference.

## Computed results

```
lattice period: 0.500 nm
area per ion: 0.125 nm2
ion width: 0.100 nm
ion charge: 2 e
strain amplitude in supercells: 5.0e-04
gap: 1.180 eV
dielectric constant, 12 nm wave: 15.02
slab average, cut at ion plane: 1.211 eV
slab average, cut at mid plane: -1.147 eV
-- bulk edge shift per unit strain, zero average --
valence a: -3.973 eV
conduction a: -2.320 eV
gap shift: 1.653 eV
-- lineup D --
wave 12 nm: 2.824 eV
wave 24 nm: 2.833 eV
wave, long-wave limit: 2.837 eV
interface: 2.837 eV
interface, ion-site reference: 1.227 eV
-- absolute deformation potential Xi --
valence, bulk + interface: -1.136 eV
valence, wave matrix element: -1.136 eV
valence, |Xi| from splitting: 1.136 eV
conduction, bulk + interface: 0.517 eV
conduction, wave matrix element: 0.517 eV
conduction, |Xi| from splitting: 0.517 eV
-- conduction edge: value used, acoustic mobility --
absolute Xi: 0.517 eV, 2.47e+07 cm2/Vs
zero average: -2.320 eV, 1.23e+06 cm2/Vs
ion-core average kept: -5.215 eV, 2.43e+05 cm2/Vs
ion-site reference: -0.710 eV, 1.31e+07 cm2/Vs
vacuum, ion-plane cut: -0.412 eV, 3.88e+07 cm2/Vs
vacuum, mid-plane cut: -3.691 eV, 4.84e+05 cm2/Vs
rough inputs: m 0.07 m_e, c_l 140 GPa, T 300 K
rough inputs: density 5300 kg/m3, carriers 1e+16 cm-3
rough inputs: eps 11 and 13, optical phonon 36 meV, piezo 0.16 C/m2
-- sizes of neglected effects --
thermal phonon wavevector: 0.436 nm-1
change of conduction Xi at that wavevector: -0.0020 eV
exchange part of a, uniform density, before lineup: 1.501 eV
phonon energy / kT: 0.057
kT / gap: 0.022
carriers / band density of states: 0.022
screening (q_D/q)^2: 0.0028
polar-optical mobility estimate: 9.66e+03 cm2/Vs
piezoelectric coupling, upper size: 3.19 eV
```
